\section*{Van der Waals energy of a polished copper pad: response to roughness, gap and temperature}

\subsection*{Question}

A polished copper pad faces a smooth copper pad across a vacuum gap of mean width $D=5$ nm. Treat the pads as half-spaces that the attraction does not deform. For parallel flat faces a distance $H$ apart, take the non-retarded Hamaker law for the energy per area,
\begin{equation}
w(H)=-\frac{A}{12\pi H^{2}},
\label{eq:flat}
\end{equation}
with its zero at infinite separation. Assume a Hamaker constant $A=2.5$ eV and an rms roughness $s=0.3$ nm for the polished face; the numerical results belong to this model. The faces slope gently and their heights vary over lateral distances much longer than $D$, so each patch is taken to contribute $w$ at its local gap.

Find the energy per area to second order in the roughness. Then predict, first by reasoning and then by calculation, the sign and size of the relative change in binding energy for each change below, starting each time from the reference state just described.

\begin{enumerate}
\item[(a)] The roughness is doubled at fixed mean gap.
\item[(b)] The smooth face acquires the roughness $s$, uncorrelated with the first face, at fixed mean gap.
\item[(c)] As in (b), but the two profiles are fully correlated or fully anticorrelated.
\item[(d)] The mean gap is doubled.
\item[(e)] Both pads, confined in a rigid frame, are warmed by $\Delta T=5$ K from 293 K.
\item[(f)] The roughness of a sinusoidal polished face is doubled while the distance from its crests to the smooth face is held fixed.
\end{enumerate}

\subsection*{Solution: the energy at fixed mean gap}

Let the $z$ axis point from pad 1 to pad 2. The faces lie at $z=h_1(x,y)$ and $z=D+h_2(x,y)$. Angle brackets denote averages over the projected area, with $\langle h_i\rangle=0$ and $\langle h_i^2\rangle=s_i^2$. The local gap is $H=D(1+u)$, where $u=(h_2-h_1)/D$. With the correlation coefficient $\rho$ defined by $\langle h_1h_2\rangle=\rho s_1s_2$, the variance of the gap is
\begin{equation}
\sigma^2=\langle (h_2-h_1)^2\rangle=s_1^2+s_2^2-2\rho s_1s_2 .
\label{eq:var}
\end{equation}
The energy per projected area is $W=\langle w(H)\rangle$. To average it, use the identity
\begin{equation}
\frac{1}{(1+u)^2}=1-2u+3u^2-\frac{u^3(4+3u)}{(1+u)^2}.
\end{equation}
For $|u|\ll1$ we drop the last term, which is of third order. The linear term averages to zero because $D$ is the mean gap, and $\langle u^2\rangle=\sigma^2/D^2$. Hence
\begin{equation}
W=-\frac{A}{12\pi D^2}\left[1+\frac{3\sigma^2}{D^2}\right].
\label{eq:main}
\end{equation}
For uncorrelated faces the bracket is $1+3(s_1^2+s_2^2)/D^2$.

Define the binding energy per area as $B=-W$, so that a positive change means stronger binding. In the reference state $\sigma=s$, and the relative roughness correction is
\begin{equation}
\varepsilon=\frac{3s^2}{D^2}=1.08\,\% .
\end{equation}
It raises $B$ from the flat-face value of 0.4250 mJ/m$^2$ to 0.4296 mJ/m$^2$.

A change to a mean gap $D'$ and a variance $\sigma'^2$ gives, by Eq.~(\ref{eq:main}), the relative response
\begin{equation}
r=\frac{B'}{B}-1=\left(\frac{D}{D'}\right)^2\frac{1+3\sigma'^2/D'^2}{1+\varepsilon}-1 .
\label{eq:resp}
\end{equation}
For small changes, and to leading order in $\varepsilon$, this reduces to a rule for estimates:
\begin{equation}
r\approx-2\,\frac{D'-D}{D}+3\,\frac{\sigma'^2-s^2}{D^2}.
\label{eq:rule}
\end{equation}
The second term has a positive coefficient because $H^{-2}$ is convex: a patch brought closer gains more binding than a patch withdrawn equally far loses.

\subsection*{(a) Roughness doubled}

\emph{Reasoning.} The gap spreads more widely about the same mean, so the binding grows. The correction is quadratic in $s$ and goes from $\varepsilon$ to $4\varepsilon$, a gain of about $3\varepsilon$.

\emph{Calculation.} With $\sigma'^2=4s^2$ and $D'=D$,
\begin{equation}
r_a=\frac{3\varepsilon}{1+\varepsilon}=+3.21\,\% .
\end{equation}

\subsection*{(b) Second face rough, uncorrelated}

\emph{Reasoning.} For $\rho=0$ the variances add. The correction doubles, so the binding grows by about $\varepsilon$, one third of the gain in (a).

\emph{Calculation.} With $\sigma'^2=2s^2$,
\begin{equation}
r_b=\frac{\varepsilon}{1+\varepsilon}=+1.07\,\% .
\end{equation}

\subsection*{(c) Second face rough, correlated}

\emph{Reasoning.} For $\rho=+1$ each summit faces a matching hollow. The gap is uniform, and the correction $\varepsilon$ is lost. For $\rho=-1$ summit faces summit, so the gap fluctuation doubles as in (a).

\emph{Calculation.} Equation~(\ref{eq:var}) gives $\sigma'^2=2s^2(1-\rho)$, and therefore
\begin{equation}
r_c=\frac{(1-2\rho)\,\varepsilon}{1+\varepsilon}.
\end{equation}
This is $-1.07\,\%$ for $\rho=+1$ and $+3.21\,\%$ for $\rho=-1$. The response changes sign at $\rho=1/2$.

\subsection*{(d) Mean gap doubled}

\emph{Reasoning.} The flat-face term scales as $D^{-2}$ and falls to one quarter. The roughness term scales as $D^{-4}$ and falls to one sixteenth. The binding thus drops by slightly more than three quarters.

\emph{Calculation.} With $D'=2D$ and $\sigma'=s$,
\begin{equation}
r_d=-\frac34-\frac{3\varepsilon}{16(1+\varepsilon)}=-75.2\,\% .
\end{equation}

\subsection*{(e) Pads warmed}

Model each pad as a cubic crystal with [001] along $z$ and an assumed height $L=1000$ nm. Its back is fixed to a frame that does not expand, frictionless side walls prevent lateral strain, and its front face is free of stress. Hold $A$, $s$ and the material coefficients constant. The compiled values for copper are $C_{11}=168.3$ GPa and $C_{12}=121.2$ GPa at room temperature (Blaschke), and the linear expansion coefficient $\alpha=16.5$ ppm/K (Kaye and Laby Online).

\emph{Reasoning.} Both pads grow into the gap and close it by a distance $\delta$. By Eq.~(\ref{eq:rule}) the binding rises by about $2\delta/D$. The calculated rise should exceed this tangent estimate, because $D^{-2}$ is convex and the relative roughness correction also grows as the gap closes.

\emph{Calculation.} Hooke's law with zero lateral strain and zero normal stress reads
\begin{equation}
C_{11}(e_{zz}-\alpha\Delta T)-2C_{12}\,\alpha\Delta T=0 ,
\end{equation}
where $e_{zz}$ is the strain along $z$. The two pads together close the gap by
\begin{equation}
\delta=2Le_{zz}=2L\left(1+\frac{2C_{12}}{C_{11}}\right)\alpha\Delta T=0.403\ \mathrm{nm}.
\end{equation}
Equation~(\ref{eq:resp}) with $D'=D-\delta=4.60$ nm and $\sigma'=s$ gives $r_e=+18.5\,\%$.

\subsection*{(f) Roughness doubled at fixed crest distance}

\emph{Reasoning.} Write $h_1=\sqrt2\,s\cos\theta$, with $\theta=kx$ and wavenumber $k$. The local gap is $H=d+\sqrt2\,s\,(1-\cos\theta)$, where $d=D-\sqrt2\,s$ is the crest distance. Doubling $s$ at fixed $d$ widens the gap everywhere except at the crests, so the binding falls. The mean gap grows by $\sqrt2\,s$, and Eq.~(\ref{eq:rule}) gives $r\approx-2\sqrt2\,s/D+3\varepsilon$: a first-order loss against the second-order gain of (a).

\emph{Calculation.} With $D'=D+\sqrt2\,s=5.42$ nm and $\sigma'=2s$, Eq.~(\ref{eq:resp}) gives $r_f=-12.9\,\%$. The same doubling of roughness thus has opposite effects at fixed mean gap and at fixed crest distance.

\subsection*{Check without expansion}

Take $h_1=\sqrt2\,s_1\cos\theta$ and $h_2=\sqrt2\,s_2\cos(\theta+\varphi)$, for which $\rho=\cos\varphi$. Their difference is a sinusoid of amplitude $b=\sqrt2\,\sigma$. For $b<D$,
\begin{equation}
\left\langle\frac{1}{D+b\cos\theta}\right\rangle=\frac{1}{\sqrt{D^2-b^2}} .
\end{equation}
Differentiating with respect to $D$ gives $\langle H^{-2}\rangle=D/(D^2-b^2)^{3/2}$, so
\begin{equation}
B=\frac{A}{12\pi D^2}\left(1-\frac{2\sigma^2}{D^2}\right)^{-3/2}
=\frac{A}{12\pi D^2}\left[1+\frac{3\sigma^2}{D^2}+\frac{15\sigma^4}{2D^4}+\dots\right].
\label{eq:sine}
\end{equation}
The first two terms reproduce Eq.~(\ref{eq:main}). The table lists $r$ in percent; its last column applies the closed form in Eq.~(\ref{eq:sine}) to both the reference and the changed state.

\begin{center}
\begin{tabular}{lrrr}
\hline
Change & Reasoned estimate & Second order & Sinusoid \\
\hline
(a) roughness doubled & $+3.24$ & $+3.21$ & $+3.35$ \\
(b) both rough, $\rho=0$ & $+1.08$ & $+1.07$ & $+1.10$ \\
(c) both rough, $\rho=+1$ & $-1.08$ & $-1.07$ & $-1.08$ \\
(c) both rough, $\rho=-1$ & $+3.24$ & $+3.21$ & $+3.35$ \\
(d) gap doubled & $-75.00$ & $-75.20$ & $-75.20$ \\
(e) pads warmed & $+16.11$ & $+18.51$ & $+18.52$ \\
(f) crest distance fixed & $-13.73$ & $-12.85$ & $-12.77$ \\
\hline
\end{tabular}
\end{center}

All three columns agree in sign for every change. The largest difference between the second-order and sinusoidal responses is 0.15 percentage points. It occurs in (a) and in the anticorrelated case of (c), where $\sigma'/D'$ is greatest.